# Singlet and doublet ground states of a quantum-dot Josephson junction: a numerical check

```python
# Result under test: a dot level eps with repulsion U > 0, coupled equally to two
# superconductors of phase difference phi, has in the infinite-gap limit the boundary
#     (eps + U/2)^2 + Gamma^2 cos^2(phi/2) = U^2/4
# between a singlet (outside) and a doublet (inside) ground state.
# Gamma = Gamma_L + Gamma_R, Gamma_a = pi * rho * |t_a|^2 ; gap = lead gap Delta.
# The bandwidth goes to infinity before the gap. Energies are in meV.
# General couplings: pairing = Gamma_L exp(i phi/2) + Gamma_R exp(-i phi/2).
import numpy as np
import scipy.sparse as sp
from scipy.constants import e, hbar, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)
NA_PER_MEV = e * (1e-3 * e) / hbar * 1e9      # e * (1 meV) / hbar in nA


def annihilators(n_modes):
    """Fermion operators on the full Fock space, with sign strings."""
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
    string = sp.identity(1, format="csr")
    ops = []
    for j in range(n_modes):
        rest = sp.identity(2 ** (n_modes - 1 - j), format="csr")
        ops.append(sp.kron(sp.kron(string, lower), rest, format="csr"))
        string = sp.kron(string, sign, format="csr")
    return ops


def spin_imbalance(ops):
    """Diagonal of N_up - N_down; even modes are spin up."""
    total = sum((-1) ** j * (c.T @ c).diagonal() for j, c in enumerate(ops))
    return np.rint(total).astype(int)


def pairing(gl, gr, phi):
    return gl * np.exp(0.5j * phi) + gr * np.exp(-0.5j * phi)


# ---------- infinite-gap dot: matrix in Fock space and closed formulas ----------
DOT = annihilators(2)


def dot_matrix(eps, U, gl, gr, phi):
    up, dn = [c.toarray() for c in DOT]
    n_up, n_dn = up.T @ up, dn.T @ dn
    pair = -pairing(gl, gr, phi) * (up.T @ dn.T)
    return eps * (n_up + n_dn) + U * n_up @ n_dn + pair + pair.conj().T


def singlet_root(eps, U, gl, gr, phi):
    g = gl + gr
    transparency = 4 * gl * gr / g**2
    return np.sqrt((eps + U / 2)**2 + g**2 * (1 - transparency * np.sin(phi / 2)**2))


parity = np.diag((-1.0) ** sum((c.T @ c).diagonal() for c in DOT))
counts = [0, 0]
for trial in range(400):
    U_t, gl_t = rng.uniform(0.1, 2), rng.uniform(0.05, 0.7)
    gr_t = gl_t if trial % 2 else rng.uniform(0.05, 0.7)
    eps_t, phi_t = rng.uniform(-2, 0.5), rng.uniform(0, 2 * np.pi)
    vals, vecs = np.linalg.eigh(dot_matrix(eps_t, U_t, gl_t, gr_t, phi_t))
    root = singlet_root(eps_t, U_t, gl_t, gr_t, phi_t)
    centre = eps_t + U_t / 2
    assert np.allclose(vals, sorted([eps_t, eps_t, centre - root, centre + root]), atol=1e-11)
    ground_parity = (vecs[:, 0].conj() @ parity @ vecs[:, 0]).real
    if gl_t == gr_t:
        dome = centre**2 + (2 * gl_t * np.cos(phi_t / 2))**2 - U_t**2 / 4
        assert (ground_parity < 0) == (dome < 0)
        counts[int(dome < 0)] += 1
assert min(counts) > 10


# ---------- lead self-energy: integrate the inverted lead matrix ----------
def self_energy(omega, gap, band, gamma, phase):
    tau3 = np.diag([1.0, -1.0])

    def element(xi, row, col):
        off = -gap * np.exp(1j * phase)
        h = np.array([[xi, off], [np.conj(off), -xi]])
        return (tau3 @ np.linalg.inv(1j * omega * np.eye(2) - h) @ tau3)[row, col]

    out = np.zeros(2, complex)
    for col in (0, 1):
        re = quad(lambda x: element(x, 0, col).real, -band, band, points=[0], limit=300)[0]
        im = quad(lambda x: element(x, 0, col).imag, -band, band, points=[0], limit=300)[0]
        out[col] = gamma / np.pi * (re + 1j * im)
    return out


for omega, gap_t, band in [(0.3, 1.0, 20.0), (2.0, 1.5, 8.0)]:
    E_t = np.hypot(omega, gap_t)
    formula = -0.2 * 2 / np.pi * np.arctan(band / E_t) / E_t * np.array(
        [1j * omega, gap_t * np.exp(0.7j)])
    assert np.allclose(self_energy(omega, gap_t, band, 0.2, 0.7), formula, atol=1e-7)
wide = abs(self_energy(0.1, 20.0, 4000.0, 1.0, 0.0)[1])     # band >> gap >> omega
narrow = abs(self_energy(0.1, 400.0, 4.0, 1.0, 0.0)[1])     # gap >> band
assert abs(wide - 1) < 0.01 and narrow < 0.01


# ---------- interacting junction with explicit superconducting lead levels ----------
class Junction:
    """Wide band sampled at xi = gap*tan(angle), angles on a uniform midpoint mesh."""

    def __init__(self, levels, eps, U, gl, gr, gap):
        c = annihilators(2 + 4 * levels)
        n_up, n_dn = c[0].T @ c[0], c[1].T @ c[1]
        fixed = eps * (n_up + n_dn) + U * (n_up @ n_dn)
        pairs = []
        angles = (np.arange(levels) + 0.5) * np.pi / levels - np.pi / 2
        for lead, gamma in enumerate((gl, gr)):
            hop = sp.csr_matrix(fixed.shape)
            pair = sp.csr_matrix(fixed.shape)
            for j, angle in enumerate(angles):
                m = 2 + 2 * (lead * levels + j)
                up, dn = c[m], c[m + 1]
                v = np.sqrt(gamma * gap / levels) / np.cos(angle)
                fixed = fixed + gap * np.tan(angle) * (up.T @ up + dn.T @ dn)
                hop = hop + v * (up.T @ c[0] + dn.T @ c[1])
                pair = pair - gap * (up.T @ dn.T)
            fixed = fixed + hop + hop.T
            pairs.append(pair)
            if lead == 0:
                flow = 1j * (hop - hop.T)     # hbar * electron rate, left lead to dot
        imbalance = spin_imbalance(c)
        self.blocks = []
        for s in (0, 1):                      # 0: even parity, 1: odd parity
            idx = np.flatnonzero(imbalance == s)
            self.blocks.append([M.tocsr()[idx][:, idx] for M in (fixed, *pairs, flow)])

    def lowest(self, sector, phi):
        """Lowest energy and electric current/(e/hbar), left to right, in meV."""
        fixed, left, right, flow = self.blocks[sector]
        P = np.exp(0.5j * phi) * left + np.exp(-0.5j * phi) * right
        H = (fixed + P + P.conj().T).tocsr()
        if H.shape[0] < 600:
            vals, vecs = np.linalg.eigh(H.toarray())
        else:
            start = np.random.default_rng(3).normal(size=H.shape[0]).astype(complex)
            vals, vecs = eigsh(H, k=1, which="SA", ncv=40, v0=start, tol=1e-9)
        psi = vecs[:, 0]
        return vals[0], -(psi.conj() @ (flow @ psi)).real

    def splitting(self, phi):
        return self.lowest(1, phi)[0] - self.lowest(0, phi)[0]


# Extrapolation of the many-body result to infinite gap, unequal couplings.
eps, U, Gamma, gap = -0.08, 0.20, 0.20, 1.0
for phi_t in (0.8, 2.5):
    a, b = [Junction(2, eps, U, 0.12, 0.08, g).splitting(phi_t) for g in (100.0, 200.0)]
    target = singlet_root(eps, U, 0.12, 0.08, phi_t) - U / 2
    assert abs(b - target) < 1e-3
    assert abs(2 * b - a - target) < 1e-5     # remaining error is second order in 1/gap

# Lead sampling against the continuous wide band at U = 0 (bound-state equation).
phi_t, eps_t = 1.9, 0.05


def bound_condition(w):
    s = np.sqrt(gap**2 - w**2)
    return (w * (1 + Gamma / s))**2 - eps_t**2 - (Gamma * gap * np.cos(phi_t / 2) / s)**2


bound = brentq(bound_condition, 0, 0.9 * gap)
free = Junction(2, eps_t, 0.0, Gamma / 2, Gamma / 2, gap).splitting(phi_t)
assert abs(free - bound) < 1e-4

# Tunnel current equals (2e/hbar) dE/dphi in both sectors, also with unequal leads.
test_junction = Junction(2, eps, U, 0.12, 0.08, gap)
for sector in (0, 1):
    h = 1e-3
    slope = (test_junction.lowest(sector, 1.3 + h)[0]
             - test_junction.lowest(sector, 1.3 - h)[0]) / (2 * h)
    assert abs(test_junction.lowest(sector, 1.3)[1] - 2 * slope) < 1e-6

# ---------- worked example, equal couplings ----------
half = Gamma / 2
xi = eps + U / 2
phi_c = 2 * np.arccos(np.sqrt((U**2 / 4 - xi**2) / Gamma**2))


def sector_minimum(phi, odd):
    idx = [1, 2] if odd else [0, 3]
    return np.linalg.eigvalsh(dot_matrix(eps, U, half, half, phi)[np.ix_(idx, idx)])[0]


phi_c_matrix = brentq(lambda p: sector_minimum(p, 1) - sector_minimum(p, 0), 0, np.pi)
assert abs(phi_c - phi_c_matrix) < 1e-9


def singlet_current(phi):
    return Gamma**2 * np.sin(phi) / (2 * singlet_root(eps, U, half, half, phi))


for p in (0.4, np.pi / 2, phi_c):
    numeric = 2 * (sector_minimum(p + 1e-4, 0) - sector_minimum(p - 1e-4, 0)) / 2e-4
    assert abs(numeric - singlet_current(p)) < 1e-7

phi_w = np.radians(150)
window = np.sqrt(U**2 / 4 - (Gamma * np.cos(phi_w / 2))**2)

# Finite gap: critical phase with 1, 2 and 3 levels per lead.
critical = []
for levels in (1, 2, 3):
    model = Junction(levels, eps, U, half, half, gap)
    lo, hi = (0, np.pi) if levels < 3 else (critical[1] - 0.3, min(np.pi, critical[1] + 0.3))
    critical.append(brentq(model.splitting, lo, hi, xtol=1e-5))
assert abs(critical[2] - critical[1]) < abs(critical[1] - critical[0])
doublet_current = model.lowest(1, phi_w)[1]
doublet_current_2 = Junction(2, eps, U, half, half, gap).lowest(1, phi_w)[1]
singlet_finite = model.lowest(0, np.pi / 2)[1]
assert doublet_current < 0 < singlet_finite

# Temperature: phase at which the doublet is occupied with probability 1/2, assuming that
# a process outside this parity-conserving model equilibrates the fermion parity.
T = 0.050
kT = k_B * T / e * 1e3


def occupation_balance(phi):
    r = singlet_root(eps, U, half, half, phi)
    return 2 * np.exp(-eps / kT) - np.exp(-(xi - r) / kT) - np.exp(-(xi + r) / kT)


phi_half = brentq(occupation_balance, 0.5, np.pi)

# Second dot level, constant interaction, infinite-gap pairing between all orbitals.
TWO = annihilators(4)
IMB = spin_imbalance(TWO)


def two_level_splitting(spacing, right_sign, phi):
    N = sum(c.T @ c for c in TWO)
    H = U / 2 * (N @ N - N)
    for i in (0, 1):
        H = H + (eps + i * spacing) * sum(TWO[2 * i + s].T @ TWO[2 * i + s] for s in (0, 1))
        for j in (0, 1):
            g = pairing(half, half * right_sign ** (i + j), phi)
            P = -g * (TWO[2 * i].T @ TWO[2 * j + 1].T)
            H = H + P + P.conj().T
    H = H.toarray()
    low = [np.linalg.eigvalsh(H[np.ix_(IMB == s, IMB == s)])[0] for s in (0, 1)]
    return low[1] - low[0]


for sign in (1, -1):
    assert abs(two_level_splitting(5000.0, sign, phi_c)) < 1e-4
spacing = 2.0
shifts = [1e3 * two_level_splitting(spacing, sign, phi_c) for sign in (1, -1)]

deg = np.degrees
print(f"level eps = {eps:.3f} meV")
print(f"repulsion U = {U:.3f} meV")
print(f"total coupling Gamma = {Gamma:.3f} meV, each lead {half:.3f} meV")
print(f"lead gap used for finite-gap estimates = {gap:.3f} meV")
print(f"dot capacitance e^2/U = {e / (U * 1e-3) * 1e18:.0f} aF")
print(f"xi = eps + U/2 = {xi:.3f} meV")
print(f"cos^2(phi_c/2) = {np.cos(phi_c / 2)**2:.4f}")
print(f"critical phase, infinite gap = {deg(phi_c):.2f} deg = {phi_c:.4f} rad")
for p in (0, 90, 150, 180):
    r = singlet_root(eps, U, half, half, np.radians(p))
    print(f"phi = {p} deg: R = {r:.4f}, E_singlet = {xi - r:.4f}, "
          f"E_D - E_S = {r - U / 2:.4f} meV")
print(f"doublet window at 150 deg: eps from {-U / 2 - window:.4f} to {-U / 2 + window:.4f} meV")
print(f"current unit e*(1 meV)/hbar = {NA_PER_MEV:.2f} nA")
print(f"singlet current at 90 deg = {NA_PER_MEV * singlet_current(np.pi / 2):.2f} nA")
print(f"singlet current just below phi_c = {NA_PER_MEV * singlet_current(phi_c):.2f} nA")
print("doublet current, infinite gap, single dot level = 0 nA (its energy has no phase dependence)")
print(f"induced pairing/Gamma, band 4000, gap 20 meV = {wide:.4f}")
print(f"induced pairing/Gamma, band 4, gap 400 meV = {narrow:.5f}")
for g in (1.0, 10.0, 100.0):
    s = Junction(2, eps, U, half, half, g).splitting(np.pi / 2)
    print(f"many-body E_D - E_S at 90 deg, gap {g:.0f} meV (2 levels/lead) = {s:.5f} meV")
limit = singlet_root(eps, U, half, half, np.pi / 2) - U / 2
print(f"infinite-gap E_D - E_S at 90 deg = {limit:.5f} meV")
print(f"U = 0 check (eps 0.05 meV, phi 1.9 rad): sampled {free:.5f}, continuous {bound:.5f} meV")
for levels, p in zip((1, 2, 3), critical):
    print(f"critical phase, gap 1 meV, {levels} level(s)/lead = {deg(p):.2f} deg")
print(f"convergence shift from 2 to 3 levels = {deg(critical[2] - critical[1]):.2f} deg")
print(f"finite-gap shift of critical phase, three levels/lead = {deg(critical[2] - phi_c):.2f} deg")
print(f"singlet current at 90 deg, gap 1 meV, three levels/lead = {NA_PER_MEV * singlet_finite:.2f} nA")
print(f"doublet current at 150 deg, gap 1 meV, 2 levels = {NA_PER_MEV * doublet_current_2:.3f} nA")
print(f"doublet current at 150 deg, gap 1 meV, 3 levels = {NA_PER_MEV * doublet_current:.3f} nA")
print(f"temperature = {T * 1e3:.0f} mK, kT = {kT * 1e3:.2f} ueV")
print(f"phase of half doublet occupation at this temperature = {deg(phi_half):.2f} deg")
print(f"second level spacing = {spacing:.1f} meV")
print(f"second level, same parity: E_D - E_S at phi_c = {shifts[0]:.2f} ueV")
print(f"second level, opposite parity: E_D - E_S at phi_c = {shifts[1]:.2f} ueV")
print("every check passed")
```

Output:

```
level eps = -0.080 meV
repulsion U = 0.200 meV
total coupling Gamma = 0.200 meV, each lead 0.100 meV
lead gap used for finite-gap estimates = 1.000 meV
dot capacitance e^2/U = 801 aF
xi = eps + U/2 = 0.020 meV
cos^2(phi_c/2) = 0.2400
critical phase, infinite gap = 121.33 deg = 2.1176 rad
phi = 0 deg: R = 0.2010, E_singlet = -0.1810, E_D - E_S = 0.1010 meV
phi = 90 deg: R = 0.1428, E_singlet = -0.1228, E_D - E_S = 0.0428 meV
phi = 150 deg: R = 0.0555, E_singlet = -0.0355, E_D - E_S = -0.0445 meV
phi = 180 deg: R = 0.0200, E_singlet = 0.0000, E_D - E_S = -0.0800 meV
doublet window at 150 deg: eps from -0.1856 to -0.0144 meV
current unit e*(1 meV)/hbar = 243.41 nA
singlet current at 90 deg = 34.08 nA
singlet current just below phi_c = 41.58 nA
doublet current, infinite gap, single dot level = 0 nA (its energy has no phase dependence)
induced pairing/Gamma, band 4000, gap 20 meV = 0.9968
induced pairing/Gamma, band 4, gap 400 meV = 0.00637
many-body E_D - E_S at 90 deg, gap 1 meV (2 levels/lead) = 0.05376 meV
many-body E_D - E_S at 90 deg, gap 10 meV (2 levels/lead) = 0.04481 meV
many-body E_D - E_S at 90 deg, gap 100 meV (2 levels/lead) = 0.04304 meV
infinite-gap E_D - E_S at 90 deg = 0.04283 meV
U = 0 check (eps 0.05 meV, phi 1.9 rad): sampled 0.10593, continuous 0.10593 meV
critical phase, gap 1 meV, 1 level(s)/lead = 134.65 deg
critical phase, gap 1 meV, 2 level(s)/lead = 134.04 deg
critical phase, gap 1 meV, 3 level(s)/lead = 133.92 deg
convergence shift from 2 to 3 levels = -0.12 deg
finite-gap shift of critical phase, three levels/lead = 12.58 deg
singlet current at 90 deg, gap 1 meV, three levels/lead = 26.48 nA
doublet current at 150 deg, gap 1 meV, 2 levels = -1.511 nA
doublet current at 150 deg, gap 1 meV, 3 levels = -1.436 nA
temperature = 50 mK, kT = 4.31 ueV
phase of half doublet occupation at this temperature = 119.32 deg
second level spacing = 2.0 meV
second level, same parity: E_D - E_S at phi_c = 1.47 ueV
second level, opposite parity: E_D - E_S at phi_c = 6.32 ueV
every check passed
```
